# Spinel growth on both sides of a marker by cation counterdiffusion

## Question

A flat crystal of MgO is pressed against a flat crystal of Al₂O₃, with a thin inert marker in the contact plane. On heating, a continuous layer of spinel, MgAl₂O₄, grows between them. Take the following model.

- The oxygen lattice is immobile and the marker is fixed to it.
- Mg²⁺ and Al³⁺ diffuse through the spinel. There is no net electric current, no electronic current, and no transport through gas.
- The three oxides are stoichiometric, until part (c) relaxes this for spinel.
- The faces stay flat, and each interface is in local equilibrium.

The $x$ axis points from MgO to Al₂O₃. Amounts are in moles per unit area.

**(a)** Find the proportion in which the two cations cross the marker, and write the reaction at each interface.

**(b)** Find the ratio of the spinel volumes on the two sides of the marker. When is it also the ratio of thicknesses?

**(c)** Obtain the ratio again from the conservation of aluminium alone, without interface reactions. Extend the result to spinel whose composition varies across the layer.

**(d)** Derive the growth law, and show how the two cation mobilities enter it.

**(e)** A fraction $w$ of the spinel is now made by MgO that crosses the layer as magnesium plus oxygen. Find the new ratio, and estimate $w$ for oxygen diffusion through the spinel lattice.

**(f)** A couple held at 1400 °C for 100 h has grown 40 µm of spinel. Find the position of the marker, the amounts of ions exchanged and the thickness of each oxide consumed. Judge how far the neglected effects move the ratio.

## Model answers

### (a) Exchange of ions and interface reactions

Let $N_{\rm Mg}$ be the amount of Mg²⁺ that has crossed towards Al₂O₃, and $N_{\rm Al}$ the amount of Al³⁺ that has crossed towards MgO. The charges carried in opposite directions must cancel:

$$2N_{\rm Mg}=3N_{\rm Al},\qquad N_{\rm Al}:N_{\rm Mg}=2:3 .$$

Stoichiometric spinel cannot store an excess of either cation, so the same fluxes pass every plane of the layer, including the two interfaces.

At the MgO interface, two arriving Al³⁺ make one formula unit of MgAl₂O₄. It needs four oxygen ions. Since oxygen does not move, these come from four MgO on the spot. Of the four Mg²⁺ set free, one stays in the spinel and three leave:

$$2\,{\rm Al^{3+}}+4\,{\rm MgO}\rightarrow {\rm MgAl_2O_4}+3\,{\rm Mg^{2+}} .$$

At the Al₂O₃ interface, the three Mg²⁺ make three formula units. These need twelve oxygen ions, which four Al₂O₃ supply. Of the eight Al³⁺ set free, six stay and two leave:

$$3\,{\rm Mg^{2+}}+4\,{\rm Al_2O_3}\rightarrow 3\,{\rm MgAl_2O_4}+2\,{\rm Al^{3+}} .$$

The charge is $+6$ on each side of both equations. Their sum, after the ions cancel, is

$$4\,{\rm MgO}+4\,{\rm Al_2O_3}\rightarrow 4\,{\rm MgAl_2O_4},$$

which is the overall reaction taken four times.

### (b) Ratio of volumes

The marker began between the oxygen of MgO and the oxygen of Al₂O₃. As no oxygen moves past it, spinel built on oxygen from MgO lies on the MgO side, and spinel built on oxygen from Al₂O₃ lies on the other. For each exchange of two Al³⁺ against three Mg²⁺, these products amount to one and three formula units. Both have the molar volume $V_{\rm sp}$, so

$$\frac{V_{\rm MgO\ side}}{V_{\rm Al_2O_3\ side}}=\frac{1\times V_{\rm sp}}{3\times V_{\rm sp}}=\frac13 .$$

Volume is area times thickness. The thicknesses are therefore also in ratio 1 to 3 if the two parts of the layer have the same area, as they do when bonded flat layers take up their change of volume along $x$.

The ratio compares product with product. It is not the ratio of the thicknesses of MgO and Al₂O₃ consumed, which involves two further molar volumes.

### (c) Conservation of aluminium

Let $c$ be the number of Al atoms per O atom. It is $0$ in MgO, $2/4=1/2$ in spinel and $2/3$ in Al₂O₃. Let the spinel contain an amount $a$ of oxygen on the MgO side of the marker and $b$ on the other side. These amounts serve as fixed labels, because oxygen does not move.

On the MgO side the aluminium content has risen from $0$ to $a/2$. On the other side it has fallen by $b(2/3-1/2)=b/6$. Gain equals loss:

$$\frac a2=\frac b6\quad\Rightarrow\quad b=3a .$$

With equal volume per oxygen atom this is again 1 to 3. Spinel forms further into Al₂O₃ because a given amount of aluminium converts three times as much oxygen lattice there: the step in $c$ is $1/6$ against $1/2$. No mobility appears in the argument, so for stoichiometric spinel the mobilities affect the rate and not the ratio.

Now let $c$ vary across the spinel, while MgO and Al₂O₃ keep $c=0$ and $c=2/3$. Let $\bar c_1$ and $\bar c_2$ be its averages over the oxygen on the MgO and Al₂O₃ sides, and $\bar c$ the average over the whole layer. Conservation gives

$$a\bar c_1=b\left(\tfrac23-\bar c_2\right)\quad\Rightarrow\quad a\bar c_1+b\bar c_2=\tfrac23 b .$$

The left side of the second equation is all the aluminium in the layer, $(a+b)\bar c$. Hence

$$\frac{b}{a+b}=\frac{3\bar c}{2},\qquad \frac{a}{a+b}=1-\frac{3\bar c}{2},\qquad \frac ba=\frac{3\bar c/2}{1-3\bar c/2}.$$

For $\bar c=1/2$ this is $(3/4)/(1/4)=3$. Its slope is

$$\frac{d(b/a)}{d\bar c}=\frac{3/2}{(1-3\bar c/2)^2}=\frac{3/2}{1/16}=24\quad\text{at }\bar c=\tfrac12 ,$$

so a shift of only 0.01 in $\bar c$ changes the ratio by about 0.24. The marker itself moves little: for a rise of 0.01, the share of the layer's oxygen on its MgO side falls from 0.250 to 0.235. Its position must be measured precisely to reveal aluminium-rich spinel.

To find $\bar c$ one needs the profile. If the interdiffusion coefficient is constant and the profile relaxes quickly compared with the growth of the layer, the flux is nearly uniform, the profile is nearly linear, and $\bar c$ is the mean of the two edge values.

Both results were tested by a moving-boundary calculation. It starts from cells of equal oxygen content with $c=0$ on one side of the marker and $c=2/3$ on the other, lets aluminium flow down its potential gradient, and counts the cells converted to spinel.

- With a spinel range of width 0.01 centred on $c=1/2$, and a mobility five times higher at the Al₂O₃ edge than at the MgO edge, 16 cells on the MgO side were matched by 48 on the other, a ratio of 3.00. The uneven mobility shifts $\bar c$ slightly, to a ratio of 3.03, which whole cells do not resolve.
- With constant mobility and $c$ running from 0.5 to 0.5306, the 16 cells were matched by 54, a ratio of 3.38. The formula with a linear profile gives 3.40; the slight curvature of the profile in a growing layer raises this to 3.41.

One cell corresponds to 0.06 in the ratio, so the second count agrees with the formula and is clearly distinct from 3.

### (d) Growth law

An ion moves down the gradient of its electrochemical potential $\eta$. With positive transport coefficients $\ell_{\rm Mg}$ and $\ell_{\rm Al}$, taken as constant, and a prime for $d/dx$,

$$j_{\rm Mg}=-\ell_{\rm Mg}\,\eta_{\rm Mg}',\qquad j_{\rm Al}=-\ell_{\rm Al}\,\eta_{\rm Al}' .$$

Write $\mu$ for the chemical potential of MgO. Local equilibrium between ions and neutral oxides requires

$$\eta_{\rm Mg}+\eta_{\rm O}=\mu,\qquad 2\eta_{\rm Al}+3\eta_{\rm O}=\mu_{\rm Al_2O_3}.$$

In stoichiometric spinel $\mu+\mu_{\rm Al_2O_3}$ is the chemical potential of the compound, which is constant at fixed temperature and pressure. Therefore $\mu_{\rm Al_2O_3}'=-\mu'$, and

$$\eta_{\rm Mg}'=\mu'-\eta_{\rm O}',\qquad \eta_{\rm Al}'=-\tfrac12\left(\mu'+3\eta_{\rm O}'\right).$$

Zero current, $2j_{\rm Mg}+3j_{\rm Al}=0$, becomes

$$2\ell_{\rm Mg}(\mu'-\eta_{\rm O}')-\tfrac32\ell_{\rm Al}(\mu'+3\eta_{\rm O}')=0 .$$

Multiplying by 2 and collecting the terms in $\eta_{\rm O}'$ gives

$$\eta_{\rm O}'=\frac{4\ell_{\rm Mg}-3\ell_{\rm Al}}{4\ell_{\rm Mg}+9\ell_{\rm Al}}\,\mu' .$$

Then $\mu'-\eta_{\rm O}'=12\ell_{\rm Al}\mu'/(4\ell_{\rm Mg}+9\ell_{\rm Al})$, so

$$j_{\rm Mg}=-\frac{12\,\ell_{\rm Mg}\ell_{\rm Al}}{4\ell_{\rm Mg}+9\ell_{\rm Al}}\,\mu' .$$

At the MgO interface $\mu$ has the value of pure MgO. At the Al₂O₃ interface it is the potential of spinel minus that of pure Al₂O₃. The change across the layer is thus the Gibbs energy of the reaction MgO + Al₂O₃ → MgAl₂O₄, which is negative: $\Delta\mu=-|\Delta G|$. Since $j_{\rm Mg}$ is uniform, $\mu'=-|\Delta G|/L$ for a layer of thickness $L$, and $j_{\rm Mg}$ is positive, as it should be.

Three moles of Mg²⁺ accompany the growth of four moles of spinel, so

$$\frac{dL}{dt}=\frac43V_{\rm sp}\,j_{\rm Mg}=\frac kL,\qquad k=\frac{16\,V_{\rm sp}\,\ell_{\rm Mg}\ell_{\rm Al}}{4\ell_{\rm Mg}+9\ell_{\rm Al}}\,|\Delta G| .$$

Integrating $L\,dL=k\,dt$ from $L=0$ gives $L^2=2kt$. If $\ell_{\rm Al}\ll\ell_{\rm Mg}$, then $k\to4V_{\rm sp}\ell_{\rm Al}|\Delta G|$; in the opposite limit $k\to\frac{16}{9}V_{\rm sp}\ell_{\rm Mg}|\Delta G|$. In each limit the much less mobile cation controls the rate, because the internal electric field holds back the other. When the mobilities are comparable, both matter. The parabolic law fails while an interface reaction, rather than diffusion, limits growth. In the constant-mobility calculation of part (c), the times needed to convert 8 and 16 cells gave $t\propto L^p$ with $p=2.00$.

### (e) Oxygen that crosses the layer

Take one mole of spinel in total. The part $1-w$ made by counterdiffusion is divided as before, $(1-w)/4$ and $3(1-w)/4$. Each MgO that crosses as magnesium plus oxygen reacts with one Al₂O₃ and adds one spinel on the Al₂O₃ side. Hence

$$\frac{V_{\rm Al_2O_3\ side}}{V_{\rm MgO\ side}}=\frac{3(1-w)/4+w}{(1-w)/4}=\frac{3+w}{1-w}.$$

For $w=0$ this is 3. For $w\to1$ all the spinel lies on the Al₂O₃ side. The formula also holds if magnesium and oxygen cross an open gap as gas before the faces touch, provided the marker stays on the MgO face. If it stays on the Al₂O₃ face, the ratio remains 3: one in four oxygen ions of the gas-grown spinel comes from the gas, so a quarter of that spinel grows outward over the marker.

For lattice diffusion, let oxygen have diffusivity $D_{\rm O}$ and concentration $4/V_{\rm sp}$. The factor multiplying $\mu'$ in the expression for $\eta_{\rm O}'$ lies between $-1/3$ and $1$, so the drop in $\eta_{\rm O}$ is at most $|\Delta G|$ in size. This assumes that the oxygen flux is too small to alter the field set by the cations. With the largest drop,

$$j_{\rm O}=\frac{4D_{\rm O}}{V_{\rm sp}}\frac{|\Delta G|}{RT}\frac1L .$$

The time integral follows from $L=\sqrt{2kt}$:

$$\int_0^t\frac{dt'}{\sqrt{2kt'}}=\sqrt{\frac{2t}{k}}=\frac Lk .$$

Dividing the oxygen transported by the total spinel, $L/V_{\rm sp}$, gives

$$|w|\lesssim\frac{4D_{\rm O}|\Delta G|}{RT\,k}.$$

This is an upper estimate, because the largest drop in $\eta_{\rm O}$ was used; it is approached when $\ell_{\rm Al}\ll\ell_{\rm Mg}$. If $3\ell_{\rm Al}>4\ell_{\rm Mg}$, the oxygen drifts towards MgO instead, and the ratio is lowered rather than raised.

### (f) The 40 µm layer

**Marker and ions.** The marker lies $40/4=10$ µm from the MgO interface and 30 µm from the Al₂O₃ interface. Rough room-temperature lattice parameters give molar volumes of 11.23 (MgO), 25.58 (Al₂O₃) and 39.71 cm³/mol (spinel). The amount of spinel is

$$\frac{40\times10^{-4}\ {\rm cm}}{39.71\ {\rm cm^3/mol}}=100.7\ \mu{\rm mol/cm^2}.$$

By part (a), four moles of spinel accompany two of Al³⁺ and three of Mg²⁺. The amounts exchanged are therefore $100.7/2=50.4$ µmol/cm² of Al³⁺ and $3\times100.7/4=75.5$ µmol/cm² of Mg²⁺.

**Oxide consumed.** One mole of each oxide is used per mole of spinel:

$$100.7\times10^{-6}\times11.23\ {\rm cm}=11.3\ \mu{\rm m\ of\ MgO},$$
$$100.7\times10^{-6}\times25.58\ {\rm cm}=25.8\ \mu{\rm m\ of\ Al_2O_3}.$$

The couple thickens by $40-11.3-25.8=2.9$ µm. This small difference is uncertain in its last digit: finer lattice parameters give 3.0 µm, and molar volumes at 1400 °C give about 2.7 µm. On the MgO side 11.3 µm of oxide shrinks to 10 µm of spinel; on the other side 25.8 µm swells to 30 µm.

**Aluminium-rich spinel.** Spinel in contact with Al₂O₃ at high temperature takes up excess alumina. Write its composition as MgO·$n$Al₂O₃, with roughly $n=1.3$ at this interface. Then

$$c=\frac{2n}{1+3n}=\frac{2.6}{4.9}=0.5306,\qquad \bar c=\frac{0.5+0.5306}{2}=0.5153,$$

and the formula of part (c) gives a ratio of 3.40, which is 13 % above 3. This depends on the rough value of $n$: 1.2 would give 3.28, and 1.5 would give 3.63. It also takes the composition profile as linear. An interdiffusion coefficient linear in $c$ that rises fivefold towards Al₂O₃ would give 3.51, and one that rises fivefold towards MgO would give 3.31. In a layer of 40 µm the marker would lie $40/4.40=9.1$ µm from MgO instead of 10 µm.

**Oxygen transport.** The growth constant is

$$k=\frac{(40\times10^{-4}\ {\rm cm})^2}{2\times3.6\times10^5\ {\rm s}}=2.2\times10^{-11}\ {\rm cm^2/s}.$$

With the rough values $D_{\rm O}=2\times10^{-14}$ cm²/s and $|\Delta G|=35$ kJ/mol, $|\Delta G|/RT=2.52$ at 1673 K, and

$$|w|\lesssim\frac{4\times2\times10^{-14}\times2.52}{2.2\times10^{-11}}\approx0.009 .$$

At the upper estimate, $w=0.009$, the ratio would become 3.04, a small change. An assumed vapour contribution of $w=0.10$, with the marker on the MgO face, would give $3.10/0.90=3.44$.

**Shape change.** Suppose, as an extreme case, that each part of the layer were free to change volume equally in all directions. Its thickness would then change by the cube root of its volume factor:

$$\frac{25.8\,(30/25.8)^{1/3}}{11.3\,(10/11.3)^{1/3}}=2.50 .$$

The volumes would still be as 1 to 3, but the areas would differ. A bonded couple resists this by deforming, and may crack or bend.

**Comparison with real couples.** The temperature, time and thickness are round numbers, meant to be plausible for a ceramic diffusion couple; the composition limit, $D_{\rm O}$ and $|\Delta G|$ are rough. The aluminium-rich composition moves the ratio far more than lattice oxygen transport does, though aluminium dissolving into MgO, estimated below, could matter as much. A measured ratio near 3.4 would not by itself tell it from a 10 % vapour contribution; a composition profile across the layer would help to separate them. Oxygen transport along grain boundaries, thermal expansion, and the change of volume per oxygen with composition are left out. So is aluminium that dissolves and diffuses into the MgO, which raises the ratio. For assumed solubilities of 0.001 to 0.003 Al per O and diffusivities of $10^{-11}$ to $10^{-9}$ cm²/s, it would move the ratio for aluminium-rich spinel from about 3.4 to between 3.42 and 3.86. The numerical output below lists the values used.

## Numbers as computed

```
IDEAL REACTION, per mole of spinel in total
Spinel on MgO side: 0.25 mol
Spinel on Al2O3 side: 0.75 mol
Al ions exchanged: 0.50 mol
Mg ions exchanged: 0.75 mol
Volume ratio, Al2O3 side/MgO side: 3.00
MOVING-BOUNDARY TESTS
Converted cells on MgO side: 16
Narrow field, converted cells on Al2O3 side: 48
Narrow field, counted ratio: 3.000
Al-rich field, converted cells on Al2O3 side: 54
Al-rich field, counted ratio: 3.375
Count resolution in ratio: 0.062
Growth power p in t proportional to L^p: 2.001
WORKED COUPLE (round, rough parameters)
Temperature: 1400 C = 1673 K
Time: 100 h
Total spinel thickness: 40.0 um
MgO lattice parameter: 0.421 nm
Spinel lattice parameter: 0.808 nm
Al2O3 lattice parameters a, c: 0.476, 1.299 nm
Molar volume MgO: 11.23 cm3/mol
Molar volume Al2O3: 25.58 cm3/mol
Molar volume spinel: 39.71 cm3/mol
Spinel on MgO side of marker: 10.0 um
Spinel on Al2O3 side of marker: 30.0 um
Total spinel amount: 100.7 umol/cm2
Al ions exchanged: 50.4 umol/cm2
Mg ions exchanged: 75.5 umol/cm2
MgO thickness consumed: 11.3 um
Al2O3 thickness consumed: 25.8 um
Net thickening of couple: 2.9 um
NEGLECTED EFFECTS
Rough Al-rich limit n in MgO.nAl2O3: 1.3
Al per O at that limit: 0.5306
Mean Al per O across spinel: 0.5153
Ratio with Al-rich spinel: 3.40
Rough oxygen diffusivity: 2.0e-14 cm2/s
Rough reaction energy magnitude: 35 kJ/mol
Reaction energy/(R T): 2.52
Parabolic constant k: 2.22e-11 cm2/s
Fraction w from lattice oxygen: 0.0091
Ratio with lattice oxygen transport: 3.04
Assumed vapour fraction w: 0.10
Ratio with that vapour transport: 3.44
Thickness ratio for free isotropic change: 2.50
```
